## Appendix: Response of image fading and best focus to a low-n absorber

A mask can give its first diffraction orders a phase $\phi$ relative to the zeroth order. This appendix asks how that phase acts on a line/space image, and how the image responds when one condition is changed: absorber thickness, pitch, absorber extinction, or the number of illumination poles.

### Premises and conventions

Fields vary as $e^{i(\mathbf k\cdot\mathbf r-\omega t)}$. Light travels towards $+z$ at the wafer, and $z=0$ is the nominal focal plane of an aberration-free lens. All lateral lengths are at wafer scale. The electric field lies along the lines, so the fields of different orders add as scalars. Source points are mutually incoherent. The mask pattern is mirror-symmetric, and its order amplitudes do not depend on the illumination angle: $a_0$ for the zeroth order and $a_1e^{i\phi}$ for each first order, up to a common phase, with $a_0,a_1>0$.

### The two effects of the order phase

**Dipole.** Each pole is placed so that the zeroth order and one first order travel at equal and opposite angles to the axis. For pitch $p$ the two poles give

$$I_\pm=a_0^2+a_1^2+2a_0a_1\cos\!\left(\frac{2\pi x}{p}\mp\phi\right).$$

The two images are displaced by $\pm s$, with $s=\phi p/(2\pi)$. Their mean is

$$I=a_0^2+a_1^2+2a_0a_1\cos\phi\,\cos\frac{2\pi x}{p}.$$

The modulation of the sum is that of a single pole multiplied by $\cos\phi$. This is image fading. Both beams have the same axial wavenumber, so neither the displacement nor the fading depends on $z$.

**On-axis illumination.** Three beams interfere, with $\sin\theta=\lambda/(np)$ in a medium of index $n$. The part of the intensity with period $p$ is

$$4a_0a_1\cos\!\left[\phi-\frac{2\pi n}{\lambda}z(1-\cos\theta)\right]\cos\frac{2\pi x}{p}.$$

Best focus is taken as the plane nearest $z=0$ where this part has its largest magnitude. For $|\phi|<\pi/2$ it lies at

$$z_b=\frac{\phi\lambda}{2\pi n(1-\cos\theta)}.$$

In vacuum this equals $\phi p^2(1+\cos\theta)/(2\pi\lambda)$, which approaches $\phi p^2/(\pi\lambda)$ for $\lambda/p\to0$.

### Order phase of the absorber

Consider a model ruthenium-alloy absorber of thickness $d$ and complex index $n_a+i\kappa$, with $n_a<1$, on a uniform mirror. Light crosses it twice at normal incidence, and reflection at its surfaces is left out. Relative to the open mirror its amplitude reflectance is $r=e^{-\beta-i\psi}$, where

$$\beta=\frac{4\pi\kappa d}{\lambda},\qquad \psi=\frac{4\pi(1-n_a)d}{\lambda}.$$

For equal lines and spaces, with an open space centred at $x=0$, the Fourier coefficients are $A_0=(1+r)/2$ and $A_{\pm1}=(1-r)/\pi$. Their ratio is

$$\frac{A_1}{A_0}=\frac{2}{\pi}\,\frac{\sinh\beta+i\sin\psi}{\cosh\beta+\cos\psi},
\qquad\text{so}\qquad \tan\phi=\frac{\sin\psi}{\sinh\beta}.$$

The real part is positive for $\beta>0$, hence $|\phi|<\pi/2$. The same coefficients give the dipole modulation, in units of the intensity from a fully open mask:

$$M=2a_0a_1\cos\phi=\frac{1-e^{-2\beta}}{\pi}.$$

Thus $\cos\phi$ compares the dipole with one of its poles, while $M$ measures the modulation that remains.

### Reference case

The wavelength is 13.5 nm, the pitch 44 nm and the absorber thickness 40 nm. The assumed optical constants are $n_a=$ 0.90 and $\kappa=$ 0.03. Imaging is in vacuum through an unobscured pupil of numerical aperture 0.33, which passes just the two or three beams used above.

The absorber phase is $\psi=$ 3.72 rad, which lies between $\pi$ and $2\pi$, so $\phi$ is negative: −0.383 rad. The fading factor is 0.928 and $M=$ 0.284. The pole displacement is $s=$ −2.68 nm, and on-axis best focus lies at $z_b=$ −17.1 nm.

Each change below starts from this case and leaves the other conditions as they were.

### Change 1: the absorber is thinned to 30 nm

**Reasoning.** The absorber phase equals $\pi$ at $d=\lambda/[4(1-n_a)]=$ 33.8 nm, which lies between the old and new thicknesses. Thinning therefore reverses the sign of $\sin\psi$, and with it the signs of $\phi$, $s$ and $z_b$. Best focus moves towards $+z$ by the sum of the old and new magnitudes, so by more than either one. The fading factor is even in $\phi$ and does not register the reversal. Its size depends on two opposing trends: $|\sin\psi|$ falls, but so does $\sinh\beta$. The modulation $M$ must fall, because $\beta$ falls.

**Calculation.** The order phase becomes 0.349 rad and best focus 15.6 nm, a move of 32.6 nm. The fading factor rises slightly, to 0.940, whereas $M$ drops to 0.259. A better fading factor here accompanies a weaker image modulation.

### Change 2: the pitch is widened to 56 nm

**Reasoning.** Lines and spaces remain equal, and $\tan\phi$ contains no pitch. Fading and $M$ therefore stay the same. The displacement $s$ keeps its sign and grows in proportion to $p$. Best focus also keeps its sign, but moves farther from $z=0$ by a factor somewhat above the square of the pitch ratio, since $1+\cos\theta$ increases with $p$.

**Calculation.** The displacement becomes −3.41 nm. The squared pitch ratio is 1.62, and the full ratio of focus shifts is 1.64. Best focus moves to −27.9 nm.

### Change 3: the extinction is lowered to an assumed 0.02

**Reasoning.** The absorber phase $\psi$ is unchanged, so $\phi$ keeps its negative sign. The exponent $\beta$ falls to two thirds of its value. Because $\sinh\beta$ is convex and vanishes at $\beta=0$, it falls to less than two thirds, and $|\tan\phi|$ grows by more than a factor 3/2. Fading becomes stronger, best focus moves farther towards $-z$, and $M$ falls.

**Calculation.** The tangent grows by a factor 1.67, giving $\phi=$ −0.593 rad. The fading factor drops to 0.829, and best focus moves to −26.4 nm. The modulation becomes 0.247, or 0.867 times the reference. This ratio is the product of 0.894 from fading and 0.970 from the single-pole modulation, so fading accounts for the larger part of the loss.

### Change 4: one pole of the dipole is blocked

**Reasoning.** Let the pole that produces $I_+$ remain, with its intensity doubled to keep the mean image intensity. No oppositely displaced image is left to blur it, so the modulation rises by $1/\cos\phi$. The price is a lateral displacement of the whole pattern by the fraction $\phi/(2\pi)$ of a pitch. Since $\phi$ is negative, the pattern moves towards $-x$; keeping the other pole would reverse the direction.

**Calculation.** The modulation rises from 0.284 to 0.306, a factor of 1.08. The pattern is displaced by −2.68 nm, and this displacement is the same at every $z$.